# Encoding H2 in a Cavity on Qubits, with Unitary Coupled Cluster: verification in Python

```python
"""Qubit encodings and unitary QED coupled cluster for H2 in a cavity.

Result under test: with N = 2**K photon levels, the minimal-basis H2
Pauli-Fierz Hamiltonian has 15+9(N-1) Pauli terms in unary encoding and
15+K+2KN in binary encoding. Both give the same physics on codewords.
The ansatz exp(T-Tdagger), T = tD*D + t1*S*bdagger, is exact for N=2 and has
energy error of order lambda**4 for N=4; two-photon generators give lambda**6.

H = He + omega*bdagger*b - sqrt(omega/2)*lambda*d*(b+bdagger)
    + lambda**2*d**2/2, with d = -(z1+z2), origin at the bond midpoint.
g, u: bonding and antibonding orbitals; D: pair excitation g^2 -> u^2;
S: normalized singlet single excitation. Hartree atomic units.
Spin orbitals 0,1,2,3 are g-up, g-down, u-up, u-down.
An operator is a dictionary {(x,z): coefficient} of strings X^x Z^z,
where the bits of x and z mark the qubits acted on.
"""
from functools import reduce
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.optimize import minimize
from pyscf import gto, scf, fci

HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
BOND, OMEGA, LAM = 1.4, 0.5, 0.1


# ---------- algebra of Pauli strings ----------
def parity(k):
    return bin(k).count("1") & 1


def combine(pairs):
    out = {}
    for weight, op in pairs:
        for key, c in op.items():
            out[key] = out.get(key, 0.0) + weight * c
    return {key: c for key, c in out.items() if abs(c) > 1e-11}


def multiply_two(left, right):
    out = {}
    for (x1, z1), c1 in left.items():
        for (x2, z2), c2 in right.items():
            key = (x1 ^ x2, z1 ^ z2)
            sign = -1.0 if parity(z1 & x2) else 1.0
            out[key] = out.get(key, 0.0) + sign * c1 * c2
    return out


def multiply(*ops):
    return reduce(multiply_two, ops)


def dagger(op):
    return {(x, z): (-c if parity(x & z) else c) for (x, z), c in op.items()}


def anti(op):
    return combine([(1.0, op), (-1.0, dagger(op))])


def transition(qubit, a, b):
    """The one-qubit operator |a><b|."""
    bit = 1 << qubit
    flip = bit if a != b else 0
    return {(flip, 0): 0.5, (flip, bit): 0.5 if b == 0 else -0.5}


def create(p):
    return multiply({(0, (1 << p) - 1): 1.0}, transition(p, 1, 0))


def destroy(p):
    return multiply({(0, (1 << p) - 1): 1.0}, transition(p, 0, 1))


def excite(p, q):
    return multiply(create(p), destroy(q))


PARITY_TABLE = np.array([parity(k) for k in range(256)])


def to_matrix(op, qubits):
    i = np.arange(1 << qubits)
    mat = np.zeros((len(i), len(i)))
    for (x, z), c in op.items():
        mat[i ^ x, i] += c * (1 - 2 * PARITY_TABLE[i & z])
    return mat


def rotate(state, op, angle):
    """Apply one Pauli rotation for each anti-Hermitian string of op."""
    i = np.arange(len(state))
    for (x, z), c in op.items():
        assert parity(x & z) == 1
        moved = np.empty_like(state)
        moved[i ^ x] = (1 - 2 * PARITY_TABLE[i & z]) * state
        state = np.cos(angle * c) * state + np.sin(angle * c) * moved
    return state


# ---------- photon encodings ----------
def lower(levels):
    return np.diag(np.sqrt(np.arange(1, levels)), 1)


def photon_transition(m, n, levels, code):
    if code == "unary":
        if m == n:
            return transition(4 + n, 1, 1)
        return multiply(transition(4 + m, 1, 0), transition(4 + n, 0, 1))
    bits = levels.bit_length() - 1
    return multiply(*[transition(4 + k, (m >> k) & 1, (n >> k) & 1)
                      for k in range(bits)])


def encode(mat, code):
    return combine([(mat[m, n],
                     photon_transition(int(m), int(n), len(mat), code))
                    for m, n in np.argwhere(mat)])


def codewords(levels, code):
    return np.array([e + ((1 << (4 + n)) if code == "unary" else (n << 4))
                     for n in range(levels) for e in range(16)])


# ---------- molecular integrals in symmetry orbitals ----------
mol = gto.M(atom=[["H", (0, 0, BOND / 2)], ["H", (0, 0, -BOND / 2)]],
            unit="Bohr", basis="sto-3g", verbose=0)
overlap = mol.intor("int1e_ovlp")[0, 1]
C = np.array([[1.0, 1.0], [1.0, -1.0]]) / np.sqrt(
    [2 + 2 * overlap, 2 - 2 * overlap])
h = C.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ C
z_mat = C.T @ mol.intor("int1e_r")[2] @ C
zz_mat = C.T @ mol.intor("int1e_rr").reshape(3, 3, 2, 2)[2, 2] @ C
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), C, C, C, C)
enuc = mol.energy_nuc()


def dressed_integrals(lam):
    return (h + 0.5 * lam**2 * zz_mat,
            eri + lam**2 * np.einsum("pq,rs->pqrs", z_mat, z_mat))


def qubit_hamiltonian(levels, lam, code):
    h1, g2 = dressed_integrals(lam)
    terms = [(enuc, {(0, 0): 1.0})]
    dip = []
    for p, q in product(range(2), repeat=2):
        for s in range(2):
            hop = excite(2 * p + s, 2 * q + s)
            terms.append((h1[p, q], hop))
            dip.append((-z_mat[p, q], hop))
    for p, q, r, t in product(range(2), repeat=4):
        for s1, s2 in product(range(2), repeat=2):
            terms.append((0.5 * g2[p, q, r, t], multiply(
                create(2 * p + s1), create(2 * r + s2),
                destroy(2 * t + s2), destroy(2 * q + s1))))
    electrons, dipole = combine(terms), combine(dip)
    b = lower(levels)
    number = np.diag(np.arange(levels)).astype(float)
    total = combine([
        (1.0, electrons), (OMEGA, encode(number, code)),
        (-np.sqrt(OMEGA / 2) * lam, multiply(dipole, encode(b + b.T, code)))])
    return total, len(electrons), len(dipole)


# ---------- independent first-quantized two-electron calculation ----------
def direct_spectrum(levels, lam):
    """Energies for symmetric (singlet) and antisymmetric (triplet) space."""
    one = np.eye(2)
    body = np.kron(h, one) + np.kron(one, h) + enuc * np.eye(4)
    body += eri.transpose(0, 2, 1, 3).reshape(4, 4)
    body += 0.5 * lam**2 * (np.kron(zz_mat, one) + np.kron(one, zz_mat)
                            + 2 * np.kron(z_mat, z_mat))
    z_total = np.kron(z_mat, one) + np.kron(one, z_mat)
    b = lower(levels)
    full = np.kron(body, np.eye(levels)) + OMEGA * np.kron(np.eye(4), b.T @ b)
    full += np.sqrt(OMEGA / 2) * lam * np.kron(z_total, b + b.T)
    w = np.sqrt(0.5)
    sym = np.array([[1, 0, 0], [0, 0, w], [0, 0, w], [0, 1, 0]])
    asym = np.array([[0], [w], [-w], [0]])
    result = []
    for basis in (sym, asym):
        v = np.kron(basis, np.eye(levels))
        result.append(np.linalg.eigvalsh(v.T @ full @ v))
    return result


# ---------- coupled cluster generators and circuit ----------
DOUBLE = multiply(create(2), create(3), destroy(1), destroy(0))
SINGLE = combine([(np.sqrt(0.5), excite(2 + s, s)) for s in range(2)])


def generators(levels, code, two_photon=False):
    up = lower(levels).T
    gens = [anti(DOUBLE), anti(multiply(SINGLE, encode(up, code)))]
    if two_photon:
        pair = encode(up @ up / np.sqrt(2), code)
        gens += [anti(pair), anti(multiply(DOUBLE, pair))]
    return gens


def optimize(levels, lam, two_photon=False):
    qubits = 4 + levels.bit_length() - 1
    keep = [i for i in range(1 << qubits) if bin(i & 15).count("1") == 2]
    cut = np.ix_(keep, keep)
    ham = to_matrix(qubit_hamiltonian(levels, lam, "binary")[0], qubits)[cut]
    mats = np.array([to_matrix(g, qubits)[cut]
                     for g in generators(levels, "binary", two_photon)])
    ref = keep.index(3)

    def energy(theta):
        state = expm(np.tensordot(theta, mats, axes=1))[:, ref]
        return state @ ham @ state

    best = minimize(energy, np.zeros(len(mats)), method="BFGS",
                    jac="3-point", options={"gtol": 1e-9})
    return best.fun, best.x


def circuit_blocks(levels, code):
    blocks = [(0, anti(DOUBLE))]
    masks = sorted({n ^ (n + 1) for n in range(levels - 1)})
    for s in range(2):
        for mask in masks:
            links = [(np.sqrt((n + 1) / 2), anti(multiply(
                excite(2 + s, s), photon_transition(n + 1, n, levels, code))))
                for n in range(levels - 1) if n ^ (n + 1) == mask]
            blocks.append((1, combine(links)))
    return blocks


def run_circuit(theta, sweeps, blocks, reference, dim):
    state = np.zeros(dim)
    state[reference] = 1.0
    for _ in range(sweeps):
        for k, block in blocks:
            state = rotate(state, block, theta[k] / sweeps)
    return state


# ---------- molecule without and with self-energy ----------
mean_field = scf.RHF(mol).run()
fci_energy = fci.FCI(mean_field).kernel()[0]
bare = direct_spectrum(1, 0.0)[0]
self_only = direct_spectrum(1, LAM)[0][0]
assert abs(bare[0] - fci_energy) < 1e-8
print(f"bond length = {BOND:.1f} bohr; photon energy = {OMEGA:.1f} hartree")
print(f"coupling lambda = {LAM:.2f} a.u.")
print(f"h_gg = {h[0, 0]:.6f}, h_uu = {h[1, 1]:.6f} hartree")
print(f"(gg|gg) = {eri[0, 0, 0, 0]:.6f}, (uu|uu) = "
      f"{eri[1, 1, 1, 1]:.6f} hartree")
print(f"(gg|uu) = {eri[0, 0, 1, 1]:.6f}, (gu|gu) = "
      f"{eri[0, 1, 0, 1]:.6f} hartree")
print(f"nuclear repulsion = {enuc:.6f} hartree")
print(f"z_gu = {z_mat[0, 1]:.6f} bohr; z_gu^2 = {z_mat[0, 1]**2:.6f} bohr^2")
print(f"(z^2)_gg = {zz_mat[0, 0]:.6f}, (z^2)_uu = {zz_mat[1, 1]:.6f} bohr^2")
print(f"Hartree-Fock energy, no cavity = {mean_field.e_tot:.8f} hartree")
print(f"FCI energy, no cavity = {fci_energy:.8f} hartree")
print(f"first singlet excitation, no cavity = {bare[1] - bare[0]:.6f} hartree")

# ---------- resource counts from explicit operator algebra ----------
for levels in (2, 4, 8, 16, 32, 64):
    K = levels.bit_length() - 1
    counts, rotations = {}, {}
    for code in ("unary", "binary"):
        op, n_el, n_dip = qubit_hamiltonian(levels, LAM, code)
        counts[code] = len(op)
        rotations[code] = sum(len(x) for _, x in circuit_blocks(levels, code))
        assert (n_el, n_dip) == (15, 4)
    assert counts["unary"] == 15 + 9 * (levels - 1)
    assert counts["binary"] == 15 + K + 2 * K * levels
    assert rotations["unary"] == 8 + 16 * (levels - 1)
    assert rotations["binary"] == 8 + 4 * K * levels
    print(f"N={levels}: unary/binary qubits {4 + levels}/{4 + K}, terms "
          f"{counts['unary']}/{counts['binary']}, rotations per sweep "
          f"{rotations['unary']}/{rotations['binary']}")
print(f"electronic Pauli terms = {n_el}; dipole Pauli terms = {n_dip}")

# ---------- encodings against each other and first quantization ----------
iu, ib = codewords(4, "unary"), codewords(4, "binary")
Hu = to_matrix(qubit_hamiltonian(4, LAM, "unary")[0], 8)
Hb = to_matrix(qubit_hamiltonian(4, LAM, "binary")[0], 6)
assert np.allclose(Hu[np.ix_(iu, iu)], Hb[np.ix_(ib, ib)], atol=1e-10)
assert np.max(np.abs(np.delete(Hu, iu, axis=0)[:, iu])) < 1e-10
two_el = [i for i in ib if bin(int(i) & 15).count("1") == 2]
qubit_levels = np.linalg.eigvalsh(Hb[np.ix_(two_el, two_el)])
singlet, triplet = direct_spectrum(4, LAM)
direct_levels = np.sort(np.concatenate([singlet, np.repeat(triplet, 3)]))
spectrum_gap = np.max(np.abs(qubit_levels - direct_levels))
assert spectrum_gap < 1e-9
print(f"largest spectrum mismatch, qubits vs direct = {spectrum_gap:.1e} "
      "hartree")

exact = {n: direct_spectrum(n, LAM)[0][0] for n in (2, 4, 8, 16)}
assert exact[2] > exact[4] and exact[4] >= exact[8] - 1e-12
assert exact[8] >= exact[16] - 1e-12
for n, value in exact.items():
    print(f"exact ground energy, N={n}: {value:.10f} hartree")

# ---------- one-photon truncation: three-state problem ----------
h1, g2 = dressed_integrals(LAM)
pair_mix = g2[0, 1, 0, 1]
light = np.sqrt(OMEGA) * LAM * z_mat[0, 1]
three = np.array([
    [2 * h1[0, 0] + g2[0, 0, 0, 0], pair_mix, light],
    [pair_mix, 2 * h1[1, 1] + g2[1, 1, 1, 1], light],
    [light, light, h1[0, 0] + h1[1, 1] + g2[0, 0, 1, 1] + pair_mix + OMEGA]])
three += enuc * np.eye(3)
e_two, theta_two = optimize(2, LAM)
assert abs(np.linalg.eigvalsh(three)[0] - exact[2]) < 1e-10
assert abs(e_two - exact[2]) < 1e-10
rho = np.linalg.norm(theta_two)
closed = np.zeros(32)
closed[3] = np.cos(rho)
closed[12] = np.sin(rho) / rho * theta_two[0]
closed[25] = np.sin(rho) / rho * theta_two[1] / np.sqrt(2)
closed[22] = -closed[25]
A_two = sum(t * to_matrix(g, 5)
            for t, g in zip(theta_two, generators(2, "binary")))
assert np.allclose(expm(A_two)[:, 3], closed, atol=1e-11)
print("3x3 diagonal (g2,0; u2,0; gu,1) = "
      + ", ".join(f"{x:.6f}" for x in np.diag(three)) + " hartree")
print(f"3x3 pair mixing = {pair_mix:.6f}, light coupling = {light:.6f} "
      "hartree")
print(f"N=2 ansatz: tD = {theta_two[0]:.6f}, t1 = {theta_two[1]:.6f} rad")
print(f"N=2 ansatz energy = {e_two:.10f} hartree")

# ---------- four photon levels: ansatz error and its order ----------
errors = {False: [], True: []}
for lam in (LAM / 2, LAM):
    target = direct_spectrum(4, lam)[0][0]
    for extended in (False, True):
        value, theta = optimize(4, lam, extended)
        assert value > target - 1e-12
        errors[extended].append(value - target)
        if lam == LAM and not extended:
            e_four, theta_four = value, theta
        if lam == LAM and extended:
            e_ext, theta_ext = value, theta
order_small = np.log2(errors[False][1] / errors[False][0])
order_large = np.log2(errors[True][1] / errors[True][0])
print(f"N=4 ansatz: tD = {theta_four[0]:.6f}, t1 = {theta_four[1]:.6f} rad")
print(f"N=4 two-generator energy = {e_four:.10f} hartree")
print(f"N=4 four-generator energy = {e_ext:.10f} hartree")
print("N=4 four-generator angles = "
      + ", ".join(f"{x:.6f}" for x in theta_ext) + " rad")
for j, lam in enumerate((LAM / 2, LAM)):
    print(f"ansatz errors at lambda={lam:.2f}: two generators "
          f"{errors[False][j]:.3e}, four {errors[True][j]:.3e} hartree")
print(f"observed error orders in lambda = {order_small:.3f} (two), "
      f"{order_large:.3f} (four)")
assert abs(order_small - 4) < 0.3
assert abs(order_large - 6) < 0.5

# ---------- compiled circuit in both encodings ----------
A_four = sum(t * to_matrix(g, 6)
             for t, g in zip(theta_four, generators(4, "binary")))
ideal = expm(A_four)[:, 3]
blocks_u, blocks_b = circuit_blocks(4, "unary"), circuit_blocks(4, "binary")
ideal_u = np.zeros(256)
ideal_u[iu] = ideal[ib]
for blocks, state, qubits in ((blocks_b, ideal, 6), (blocks_u, ideal_u, 8)):
    for k, block in blocks:
        whole = expm(theta_four[k] * to_matrix(block, qubits)) @ state
        assert np.allclose(rotate(state, block, theta_four[k]), whole,
                           atol=1e-11)
state_error = {}
for sweeps in (1, 2, 4, 8):
    vb = run_circuit(theta_four, sweeps, blocks_b, ib[3], 64)
    vu = run_circuit(theta_four, sweeps, blocks_u, iu[3], 256)
    assert np.allclose(vu[iu], vb[ib], atol=1e-11)
    assert np.linalg.norm(np.delete(vu, iu)) < 1e-11
    state_error[sweeps] = np.linalg.norm(vb - ideal)
    print(f"circuit with {sweeps} sweep(s): state error "
          f"{state_error[sweeps]:.3e}, energy minus ansatz energy "
          f"{vb @ Hb @ vb - e_four:.3e} hartree")
assert state_error[8] < 0.6 * state_error[4]

# ---------- cavity shift ----------
shift = exact[4] - fci_energy
print(f"self-energy part of shift = {self_only - fci_energy:.8f} hartree")
print(f"bilinear part of shift, N=4 = {exact[4] - self_only:.8f} hartree")
print(f"total cavity shift, N=4 = {shift:.8f} hartree "
      f"= {shift * HARTREE_MEV:.3f} meV")
print("done: every assertion held")
```

Printed output:

```
bond length = 1.4 bohr; photon energy = 0.5 hartree
coupling lambda = 0.10 a.u.
h_gg = -1.252797, h_uu = -0.475602 hartree
(gg|gg) = 0.674594, (uu|uu) = 0.697495 hartree
(gg|uu) = 0.663564, (gu|gu) = 0.181258 hartree
nuclear repulsion = 0.714286 hartree
z_gu = 0.931019 bohr; z_gu^2 = 0.866797 bohr^2
(z^2)_gg = 1.020374, (z^2)_uu = 1.719854 bohr^2
Hartree-Fock energy, no cavity = -1.11671433 hartree
FCI energy, no cavity = -1.13727594 hartree
first singlet excitation, no cavity = 0.967984 hartree
N=2: unary/binary qubits 6/5, terms 24/20, rotations per sweep 24/16
N=4: unary/binary qubits 8/6, terms 42/33, rotations per sweep 56/40
N=8: unary/binary qubits 12/7, terms 78/66, rotations per sweep 120/104
N=16: unary/binary qubits 20/8, terms 150/147, rotations per sweep 248/264
N=32: unary/binary qubits 36/9, terms 294/340, rotations per sweep 504/648
N=64: unary/binary qubits 68/10, terms 582/789, rotations per sweep 1016/1544
electronic Pauli terms = 15; dipole Pauli terms = 4
largest spectrum mismatch, qubits vs direct = 1.7e-15 hartree
exact ground energy, N=2: -1.1312050494 hartree
exact ground energy, N=4: -1.1312214529 hartree
exact ground energy, N=8: -1.1312214534 hartree
exact ground energy, N=16: -1.1312214534 hartree
3x3 diagonal (g2,0; u2,0; gu,1) = -1.106511, 0.477775, 0.353077 hartree
3x3 pair mixing = 0.189926, light coupling = 0.065833 hartree
N=2 ansatz: tD = -0.115857, t1 = -0.038994 rad
N=2 ansatz energy = -1.1312050494 hartree
N=4 ansatz: tD = -0.115853, t1 = -0.039119 rad
N=4 two-generator energy = -1.1312101161 hartree
N=4 four-generator energy = -1.1312214519 hartree
N=4 four-generator angles = -0.115842, -0.039304, 0.003326, 0.000460 rad
ansatz errors at lambda=0.05: two generators 7.197e-07, four 1.417e-11 hartree
ansatz errors at lambda=0.10: two generators 1.134e-05, four 9.175e-10 hartree
observed error orders in lambda = 3.977 (two), 6.017 (four)
circuit with 1 sweep(s): state error 1.798e-04, energy minus ansatz energy 3.177e-07 hartree
circuit with 2 sweep(s): state error 8.236e-05, energy minus ansatz energy 1.799e-07 hartree
circuit with 4 sweep(s): state error 3.951e-05, energy minus ansatz energy 9.603e-08 hartree
circuit with 8 sweep(s): state error 1.937e-05, energy minus ansatz energy 4.961e-08 hartree
self-energy part of shift = 0.00831498 hartree
bilinear part of shift, N=4 = -0.00226048 hartree
total cavity shift, N=4 = 0.00605449 hartree = 164.751 meV
done: every assertion held
```
